# Spin–spin dipolar integrals as traceless second derivatives of repulsion integrals: verification in Python

```python
"""Electron spin-spin dipolar integrals from second derivatives of repulsion integrals.

Result under test, for real Gaussians a,b (electron 1) and c,d (electron 2):
  T_kl = d_k d_l J - delta_kl/3 Laplacian J,   Laplacian J = -4 pi S4,
where J is (ab|cd) as a function of a common shift of the pair ab,
T_kl is the integral of (3 r_k r_l - delta_kl r^2)/r^5 with a small sphere
around r = r1 - r2 = 0 left out, and S4 is the overlap of all four functions.
Atomic units are used unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.special import erf, exp1, hyp1f1
from pyscf import gto, scf, dft

I3 = np.eye(3)


def boys(n, x):
    return hyp1f1(n + 0.5, n + 1.5, -x) / (2 * n + 1)


def traceless(m):
    return m - I3 * np.trace(m) / 3


def contract(g, c1, c2, c3, c4):
    return g @ c4 @ c3 @ c2 @ c1


def derivative_integrals(mol):
    n = mol.nao
    names = ("int2e_ipip1", "int2e_ipvip1")
    return [mol.intor(s, comp=9).reshape(3, 3, n, n, n, n) for s in names]


def second_derivatives(ints, c1, c2, c3, c4):
    """Second derivatives of the pair product c1*c2 inside (c1 c2|c3 c4)."""
    both_on_one, one_on_each = ints
    mixed = contract(one_on_each, c1, c2, c3, c4)
    return (contract(both_on_one, c1, c2, c3, c4)
            + contract(both_on_one, c2, c1, c3, c4) + mixed + mixed.T)


# ---------------------------------------------------------------- primitives
zeta = np.array([0.8, 0.5, 0.6, 0.9])
centres = np.array([[0.0, 0.0, 0.0], [0.6, 0.0, 0.2],
                    [0.1, 0.9, 0.4], [-0.3, 0.5, 1.0]])
extra_shell = [None, 1, 1, 2]


def build_primitives(shift=np.zeros(3)):
    pos = centres.copy()
    pos[:2] += shift
    basis = {}
    for i in range(4):
        shells = [[0, [zeta[i], 1.0]]]
        if extra_shell[i] is not None:
            shells.append([extra_shell[i], [zeta[i], 1.0]])
        basis["H%d" % (i + 1)] = shells
    atoms = [["H%d" % (i + 1), tuple(pos[i])] for i in range(4)]
    return gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)


mol = build_primitives()
nao = mol.nao
s_case = (0, 1, 5, 9)       # four s functions
mixed_case = (0, 2, 8, 10)  # s, p_x, p_z, d_xy
p, q = zeta[0] + zeta[1], zeta[2] + zeta[3]
P = (zeta[0] * centres[0] + zeta[1] * centres[1]) / p
Q = (zeta[2] * centres[2] + zeta[3] * centres[3]) / q
alpha = p * q / (p + q)
R = P - Q
R2 = R @ R


def correlation(u, idx):
    """C(u) = integral of (ab)(r+u) (cd)(r) over r; Gauss-Hermite is exact here."""
    x, w = np.polynomial.hermite.hermgauss(4)
    w = w * np.exp(x**2)
    grid = np.stack(np.meshgrid(x, x, x, indexing="ij"), -1).reshape(-1, 3)
    weight = np.einsum("i,j,k->ijk", w, w, w).ravel()
    mid = (p * (P - u) + q * Q) / (p + q)
    r2 = mid[:, None, :] + grid / np.sqrt(p + q)
    r1 = r2 + u[:, None, :]
    g1 = mol.eval_gto("GTOval_sph", r1.reshape(-1, 3))
    g2 = mol.eval_gto("GTOval_sph", r2.reshape(-1, 3))
    f = g1[:, idx[0]] * g1[:, idx[1]] * g2[:, idx[2]] * g2[:, idx[3]]
    return f.reshape(len(u), -1) @ weight / (p + q)**1.5


def dipolar_by_definition(idx):
    ct, wt = np.polynomial.legendre.leggauss(24)
    phi = 2 * np.pi * np.arange(24) / 24
    st = np.sqrt(1 - ct**2)
    n = np.stack([np.outer(st, np.cos(phi)), np.outer(st, np.sin(phi)),
                  np.outer(ct, np.ones(24))], -1).reshape(-1, 3)
    wn = np.repeat(wt, 24) * 2 * np.pi / 24
    kernel = 3 * n[:, :, None] * n[:, None, :] - I3
    t, w = np.polynomial.legendre.leggauss(48)
    umax = np.sqrt(R2) + 6 / np.sqrt(alpha)
    total = np.zeros((3, 3))
    for u, wu in zip((t + 1) * umax / 2, w * umax / 2):
        total += wu / u * np.einsum("i,ikl->kl", wn * correlation(u * n, idx), kernel)
    return total


ints = derivative_integrals(mol)
cross = mol.intor("int2e_ip1ip2", comp=9).reshape(3, 3, nao, nao, nao, nao)
unit = np.eye(nao)
results = {}
for name, idx in (("s", s_case), ("mixed", mixed_case)):
    a, b, c, d = (unit[i] for i in idx)
    bare = second_derivatives(ints, a, b, c, d)
    direct = dipolar_by_definition(idx)
    overlap4 = correlation(np.zeros((1, 3)), idx)[0]
    # bare derivative = dipolar part + contact part, each from its definition
    assert np.allclose(bare, direct - 4 * np.pi / 3 * overlap4 * I3, atol=1e-8, rtol=0)
    assert abs(np.trace(bare) + 4 * np.pi * overlap4) < 1e-8
    assert np.allclose(traceless(bare), direct, atol=1e-8, rtol=0)
    # same tensor with one first derivative on each electron's pair
    split = -(contract(cross, a, b, c, d) + contract(cross, b, a, c, d)
              + contract(cross, a, b, d, c) + contract(cross, b, a, d, c))
    assert np.allclose(split, bare, atol=1e-9, rtol=0)
    results[name] = (bare, direct, overlap4)

# shifting both centres of the first pair gives the same second derivatives
h = 2e-3


def shifted_repulsion(shift):
    m = build_primitives(shift)
    g = m.intor("int2e").reshape(nao, nao, nao, nao)
    return np.array([g[s_case], g[mixed_case]])


finite = np.zeros((2, 3, 3))
for k in range(3):
    for l in range(k, 3):
        ek, el = h * I3[k], h * I3[l]
        val = (shifted_repulsion(ek + el) - shifted_repulsion(ek - el)
               - shifted_repulsion(el - ek) + shifted_repulsion(-ek - el)) / (4 * h * h)
        finite[:, k, l] = finite[:, l, k] = val
# the tolerance covers the h^2 error of central differences
assert np.allclose(finite[0], results["s"][0], atol=2e-5, rtol=0)
assert np.allclose(finite[1], results["mixed"][0], atol=2e-5, rtol=0)

# closed form for four s functions
norms = np.prod((2 * zeta / np.pi)**0.75)
Kab = np.exp(-zeta[0] * zeta[1] / p * np.sum((centres[0] - centres[1])**2))
Kcd = np.exp(-zeta[2] * zeta[3] / q * np.sum((centres[2] - centres[3])**2))
K = norms * Kab * Kcd
N = 2 * np.pi**2.5 * K / (p * q * np.sqrt(p + q))
x = alpha * R2
F0, F1, F2 = (boys(n, x) for n in range(3))
J_closed = N * F0
bare_closed = N * (4 * alpha**2 * F2 * np.outer(R, R) - 2 * alpha * F1 * I3)
T_closed = 4 * N * alpha**2 * F2 * (np.outer(R, R) - I3 * R2 / 3)
S4_closed = K * (np.pi / (p + q))**1.5 * np.exp(-x)
assert abs(J_closed - shifted_repulsion(np.zeros(3))[0]) < 1e-10
assert np.allclose(bare_closed, results["s"][0], atol=1e-9, rtol=0)
assert np.allclose(T_closed, results["s"][1], atol=1e-8, rtol=0)
assert abs(S4_closed - results["s"][2]) < 1e-10

# a spheroidal hole (half as high as wide) changes the limit: C(u) = exp(-u^2)
ct, wt = np.polynomial.legendre.leggauss(80)
hole = 1 / np.sqrt(4 * ct**2 + 1 - ct**2)
eps = 1e-4
spheroid = np.pi * np.sum(wt * (3 * ct**2 - 1) * exp1((eps * hole)**2))
sphere = np.pi * np.sum(wt * (3 * ct**2 - 1) * exp1(eps**2))
limit = -2 * np.pi * np.sum(wt * (3 * ct**2 - 1) * np.log(hole))
assert abs(spheroid - limit) < 1e-6 and abs(sphere) < 1e-10 and limit > 1

# ------------------------------------- magnetic energy of two smeared moments


def vector_potential(r, m):
    """Potential of a unit normalized Gaussian magnetization m about Q."""
    v = r - Q
    s = np.linalg.norm(v, axis=1)
    inside = erf(np.sqrt(q) * s) - 2 * np.sqrt(q / np.pi) * s * np.exp(-q * s**2)
    return np.cross(m, v) * (inside / s**3)[:, None]


gx, gw = np.polynomial.hermite.hermgauss(30)
pts = P + np.stack(np.meshgrid(gx, gx, gx, indexing="ij"), -1).reshape(-1, 3) / np.sqrt(p)
wts = np.einsum("i,j,k->ijk", gw, gw, gw).ravel() / p**1.5
magnetic = np.zeros((3, 3))
step = 1e-3
for l in range(3):
    grad = [(vector_potential(pts + step * I3[k], I3[l])
             - vector_potential(pts - step * I3[k], I3[l])) / (2 * step) for k in range(3)]
    B = np.stack([grad[1][:, 2] - grad[2][:, 1], grad[2][:, 0] - grad[0][:, 2],
                  grad[0][:, 1] - grad[1][:, 0]], -1)
    magnetic[:, l] = -(wts @ B) * K * (np.pi / q)**1.5
expected = -T_closed - 8 * np.pi / 3 * S4_closed * I3
# the tolerance covers the finite-difference curl
assert np.allclose(magnetic, expected, atol=1e-5, rtol=0)

# ------------------------------------------------------------- spin algebra
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
s1 = [np.kron(s, np.eye(2)) for s in pauli]
s2 = [np.kron(np.eye(2), s) for s in pauli]
triplet = np.array([[1, 0, 0, 0], [0, 2**-0.5, 2**-0.5, 0], [0, 0, 0, 1]]).T


def spin_coupling(V):
    op = sum(V[k, l] * s1[k] @ s2[l] for k in range(3) for l in range(3))
    return triplet.T @ op @ triplet


rng = np.random.default_rng(1)
V = rng.normal(size=(3, 3))
V = traceless(V + V.T)
S = [triplet.T @ (s1[k] + s2[k]) @ triplet for k in range(3)]
total_spin_form = sum(V[k, l] * S[k] @ S[l] for k in range(3) for l in range(3)) / 2
assert np.allclose(spin_coupling(V), total_spin_form, atol=1e-12)

# --------------------------------------------------------------- triplet H2
g_e = abs(constants.physical_constants["electron g factor"][0])
fine = constants.fine_structure
to_cm = constants.physical_constants["hartree-inverse meter relationship"][0] / 100
to_GHz = constants.physical_constants["hartree-hertz relationship"][0] / 1e9
table = []
for dist in (2.0, 3.0, 4.0, 6.0, 10.0):
    h2 = gto.M(atom=[["H", (0, 0, -dist / 2)], ["H", (0, 0, dist / 2)]],
               basis="cc-pvtz", unit="Bohr", spin=2, verbose=0)
    mf = scf.ROHF(h2)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    occ = mf.mo_coeff[:, mf.mo_occ > 0]
    assert occ.shape[1] == 2
    a, b = occ.T
    gints = derivative_integrals(h2)
    bare_dir = second_derivatives(gints, a, a, b, b)
    bare_exc = second_derivatives(gints, a, b, a, b)
    # contact parts of direct and exchange terms cancel in the triplet
    assert abs(np.trace(bare_dir - bare_exc)) < 1e-8
    W = traceless(bare_dir) - traceless(bare_exc)
    assert np.allclose(W, bare_dir - bare_exc, atol=1e-8, rtol=0)
    D = -3 / 16 * g_e**2 * fine**2 * W[2, 2] * to_cm
    levels = -g_e**2 * fine**2 / 4 * spin_coupling(W).real * to_cm
    assert abs(levels[0, 0] - levels[1, 1] - D) < 1e-8
    D_point = -3 / 8 * g_e**2 * fine**2 / dist**3 * to_cm
    table.append((dist, W[2, 2], D, D_point, D / D_point))
    if dist == 3.0:
        test_point = np.array([[0.3, 0.2, 0.7]])
        plus = h2.eval_gto("GTOval_sph", test_point) @ occ
        minus = h2.eval_gto("GTOval_sph", -test_point) @ occ
        parity = (minus / plus)[0]
        assert np.allclose(parity, [1, -1], atol=1e-5)
        grids = dft.gen_grid.Grids(h2)
        grids.level = 5
        grids.build()
        orb = h2.eval_gto("GTOval_sph", grids.coords) @ occ
        S4_grid = grids.weights @ (orb[:, 0]**2 * orb[:, 1]**2)
        S4_h2 = -np.trace(bare_dir) / (4 * np.pi)
        assert abs(S4_grid - S4_h2) < 1e-6
        ca, sa = np.cos(0.4), np.sin(0.4)
        a2, b2 = ca * a + sa * b, ca * b - sa * a
        W_rot = (second_derivatives(gints, a2, a2, b2, b2)
                 - second_derivatives(gints, a2, b2, a2, b2))
        assert np.allclose(W_rot, W, atol=1e-8, rtol=0)
        detail = (mf.e_tot, bare_dir, bare_exc, S4_h2, S4_grid, W, D)
assert abs(table[-1][4] - 1) < 1e-3


# ------------------------------------------------------------------- output
def show(label, m):
    print(label, "xx yy zz xy xz yz:")
    print("  ", *("%.6f" % (m[i] + 0.0) for i in
                  ((0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2))))


print("FOUR s FUNCTIONS (atomic units)")
print("exponents a b c d (bohr^-2):", *zeta)
for label, pos in zip("ABCD", centres):
    print("centre", label, "(bohr):", *pos)
print("p, q, alpha (bohr^-2): %.4f %.4f %.6f" % (p, q, alpha))
print("R = P-Q (bohr): %.6f %.6f %.6f" % tuple(R))
print("R^2 (bohr^2), x = alpha R^2: %.6f %.6f" % (R2, x))
print("F0 F1 F2: %.6f %.6f %.6f" % (F0, F1, F2))
print("K, N (a.u.): %.6f %.6f" % (K, N))
print("J (hartree): %.6f" % J_closed)
print("S4 closed, quadrature (bohr^-3): %.6f %.6f" % (S4_closed, results["s"][2]))
show("bare second derivative (a.u.)", bare_closed)
show("T closed form (a.u.)", T_closed)
show("T from definition (a.u.)", results["s"][1])
print("(4 pi/3) S4 (a.u.): %.6f" % (4 * np.pi / 3 * S4_closed))
show("magnetic energy tensor, curl route (a.u.)", magnetic)
print("MIXED CASE s p_x | p_z d_xy")
show("bare second derivative (a.u.)", results["mixed"][0])
show("T from definition (a.u.)", results["mixed"][1])
print("S4 (bohr^-3): %.6f" % results["mixed"][2])
print("zz limit for C=exp(-u^2), spheroid hole 1:2: %.4f" % spheroid)
print("same, spherical hole: %.4f" % abs(sphere))
print("TRIPLET H2, ROHF/cc-pVTZ")
print("g_e, fine-structure constant: %.6f %.9f" % (g_e, fine))
print("hartree in cm^-1: %.4f" % to_cm)
e_tot, bd, be, s4, s4g, W3, D3 = detail
print("at 3 bohr: energy (hartree): %.6f" % e_tot)
print("direct bare xx, zz (a.u.): %.6f %.6f" % (bd[0, 0], bd[2, 2]))
print("exchange bare xx, zz (a.u.): %.6f %.6f" % (be[0, 0], be[2, 2]))
print("direct T_zz, exchange T_zz (a.u.): %.6f %.6f"
      % (traceless(bd)[2, 2], traceless(be)[2, 2]))
print("S4 from trace, from grid (bohr^-3): %.6f %.6f" % (s4, s4g))
print("W_xx, W_zz (a.u.): %.6f %.6f" % (W3[0, 0], W3[2, 2]))
print("D (cm^-1), D (GHz): %.5f %.4f" % (D3, D3 / to_cm * to_GHz))
print("distance(bohr) W_zz(a.u.) D(cm^-1) D_point(cm^-1) ratio")
for row in table:
    print("%5.1f %.6f %.5f %.5f %.4f" % row)
print("no test failed")
```

It prints:

```
FOUR s FUNCTIONS (atomic units)
exponents a b c d (bohr^-2): 0.8 0.5 0.6 0.9
centre A (bohr): 0.0 0.0 0.0
centre B (bohr): 0.6 0.0 0.2
centre C (bohr): 0.1 0.9 0.4
centre D (bohr): -0.3 0.5 1.0
p, q, alpha (bohr^-2): 1.3000 1.5000 0.696429
R = P-Q (bohr): 0.370769 -0.660000 -0.683077
R^2 (bohr^2), x = alpha R^2: 1.039664 0.724052
F0 F1 F2: 0.803173 0.219866 0.120719
K, N (a.u.): 0.056587 0.606743
J (hartree): 0.487319
S4 closed, quadrature (bohr^-3): 0.032602 0.032602
bare second derivative (a.u.) xx yy zz xy xz yz:
   -0.166276 -0.123911 -0.119507 -0.034773 -0.035989 0.064063
T closed form (a.u.) xx yy zz xy xz yz:
   -0.029711 0.012653 0.017058 -0.034773 -0.035989 0.064063
T from definition (a.u.) xx yy zz xy xz yz:
   -0.029711 0.012653 0.017058 -0.034773 -0.035989 0.064063
(4 pi/3) S4 (a.u.): 0.136565
magnetic energy tensor, curl route (a.u.) xx yy zz xy xz yz:
   -0.243418 -0.285783 -0.290187 0.034773 0.035989 -0.064063
MIXED CASE s p_x | p_z d_xy
bare second derivative (a.u.) xx yy zz xy xz yz:
   0.000401 -0.001261 0.000657 -0.012898 0.006331 -0.003343
T from definition (a.u.) xx yy zz xy xz yz:
   0.000469 -0.001193 0.000724 -0.012898 0.006331 -0.003343
S4 (bohr^-3): 0.000016
zz limit for C=exp(-u^2), spheroid hole 1:2: 2.4362
same, spherical hole: 0.0000
TRIPLET H2, ROHF/cc-pVTZ
g_e, fine-structure constant: 2.002319 0.007297353
hartree in cm^-1: 219474.6314
at 3 bohr: energy (hartree): -0.969604
direct bare xx, zz (a.u.): -0.100928 -0.064947
exchange bare xx, zz (a.u.): -0.077122 -0.112559
direct T_zz, exchange T_zz (a.u.): 0.023988 -0.023625
S4 from trace, from grid (bohr^-3): 0.021232 0.021232
W_xx, W_zz (a.u.): -0.023806 0.047612
D (cm^-1), D (GHz): -0.41831 -12.5407
distance(bohr) W_zz(a.u.) D(cm^-1) D_point(cm^-1) ratio
  2.0 0.081689 -0.71770 -2.19646 0.3268
  3.0 0.047612 -0.41831 -0.65080 0.6428
  4.0 0.026366 -0.23165 -0.27456 0.8437
  6.0 0.009092 -0.07988 -0.08135 0.9819
 10.0 0.002000 -0.01757 -0.01757 1.0000
no test failed
```
